Diffusion among fixed random scatterers with anisotropic deflection

**Problem**

A point particle moves at constant speed v among fixed scatterers placed independently at random. Between collisions it travels in a straight line. The flight lengths are independent and exponentially distributed with mean λ, the mean free path. A collision leaves the speed unchanged and turns the direction through an angle χ. The law of χ is the same at every collision and independent of the past, and all azimuths about the incoming direction are equally likely. Let

C = ⟨cos χ⟩

be the mean deflection cosine. The diffusivity D is defined in three dimensions by ⟨r²⟩ → 6Dt at long times, where r is the displacement in time t.

(a) Sum the velocity correlations to find D. By what factor does it differ from the value D₀ for isotropic scattering at the same v and λ? Discuss C → 1 and C → −1.

(b) Repeat the calculation flight by flight for a general distribution of flight lengths, with |C| < 1. What becomes of the factor if all flights have equal length?

(c) The scatterers are spheres of radius R and number density n, and the particle is a gas molecule. Find λ, and find C for specular and for diffuse reflection. In diffuse reflection the molecule leaves by the cosine law, with a speed drawn afresh from the thermal distribution of molecules leaving a wall. Which speed then enters D, and what does a mean stay τₛ on the surface do?

(d) Precursor vapour diffuses through a loose SiO₂ nanopowder. Take R = 10 nm, n times the sphere volume equal to 0.05, temperature 450 K, pressure 1 Torr, and a model molecule of molar mass 72 g/mol and diameter 0.6 nm. Evaluate D and judge the main omissions.

**Solution**

**(a) The sum over collisions**

Since r(t) is the time integral of the velocity, ⟨r²⟩ is a double integral of ⟨v(t′)·v(t″)⟩. In the stationary state this average depends only on s = |t′ − t″|; call it K(s). Separations near s occur over a length t − s of the time axis, in two orders, so

⟨r²⟩ = 2 ∫₀ᵗ (t − s) K(s) ds.

Differentiation gives

d⟨r²⟩/dt = 2 ∫₀ᵗ K(s) ds.

At long times the left side is 6D. Hence

D = (1/3) ∫₀^∞ K(s) ds.

Next we need K. Let u₀ be the initial direction and uₖ the direction after k collisions. With unit vectors e₁ and e₂ perpendicular to uₖ and to each other,

uₖ₊₁ = cos χ uₖ + sin χ (cos φ e₁ + sin φ e₂).

The azimuth φ is uniform, so the transverse terms average to zero. For given uₖ the mean of uₖ₊₁ is therefore C uₖ. Taking the scalar product with u₀ and averaging over the earlier collisions gives

⟨u₀·uₖ₊₁⟩ = C ⟨u₀·uₖ⟩,

and, since u₀·u₀ = 1,

⟨u₀·uₖ⟩ = Cᵏ.

Exponential flights mean that collisions occur at the constant rate ν = v/λ, whatever has happened before. The number of collisions in time s is then a Poisson variable, independent of the deflections:

Pₖ(s) = e^(−νs) (νs)ᵏ/k!.

The velocity correlation is the sum over all possible numbers of collisions,

K(s) = v² Σₖ Pₖ(s) Cᵏ, k = 0, 1, 2, …

Each Pₖ integrates over time to 1/ν, because ∫₀^∞ xᵏ e^(−x) dx = k!. This is the mean time spent between collision k and the next one. For |C| < 1 the series converges absolutely and may be integrated term by term:

D = (v²/3)(1/ν) Σₖ Cᵏ = (vλ/3)(1 + C + C² + …).

The geometric series gives

D = vλ / [3(1 − C)].

Isotropic scattering has C = 0 and D₀ = vλ/3. At fixed v and λ,

D/D₀ = 1/(1 − C).

The physical content is the persistence of direction. The mean displacement along u₀ is λ from the current flight, Cλ from the next, C²λ from the one after, and in total λ/(1 − C). This length is called the transport mean free path. Forward deflection (C > 0) lengthens it and backward deflection (C < 0) shortens it.

Within this model the shape of the deflection law enters D through C alone. A law proportional to 1 + 5c⁴, with c = cos χ, favours forward and backward directions equally. It is anisotropic, yet C = 0 and D = D₀. For a law proportional to (1 + c)⁴, put y = 1 + c, which runs from 0 to 2:

⟨y⟩ = ∫y⁵dy / ∫y⁴dy = (64/6)/(32/5) = 5/3.

Thus C = 2/3 and D/D₀ = 3. A numerical solution of the angular Boltzmann equation, which does not assume the geometric series, gives 1.0000 and 3.0000 for these two laws.

The limits are clearest if the sum for K is done before the integral:

K(s) = v² e^(−νs) Σₖ (Cνs)ᵏ/k! = v² e^(−s/τ), with τ = λ/[v(1 − C)].

Inserting this in the equation for d⟨r²⟩/dt and integrating once more gives

⟨r²⟩ = 2v² [τt − τ²(1 − e^(−t/τ))].

For t ≪ τ, expansion of the exponential to second order leaves ⟨r²⟩ = v²t², which is free flight. For t ≫ τ the first term dominates and ⟨r²⟩ = 2v²τt = 6Dt. As C → 1, τ grows without bound, and so does the time needed before a diffusivity describes the motion. If all deflections are small, 1 − C ≈ ⟨χ²⟩/2 and

D ≈ 2vλ/(3⟨χ²⟩).

At C = −1 every collision reverses the motion. The sum 1 − 1 + 1 − … does not converge, but K(s) = v²e^(−2νs) is still integrable and gives D = D₀/2. That value belongs to a model in which each flight length is drawn afresh. Among truly fixed scatterers, a particle that is exactly reversed retraces its path to the previous scatterer, is reversed again, and stays trapped between the two, so D = 0. Independence of successive flights is thus a real assumption. It requires a dilute medium and also deflections that do not send the particle back along its own track.

**(b) The sum over flights**

After N flights the displacement is the sum of lᵢuᵢ, where the lengths lᵢ are independent of each other and of the directions, and ⟨l²⟩ is assumed finite. The N diagonal terms of its square give N⟨l²⟩. There are N − k pairs of flights separated by k collisions. Each pair appears twice in the square and contributes λ²Cᵏ, so

⟨r²⟩ = N⟨l²⟩ + 2λ² Σₖ (N − k) Cᵏ, k = 1, …, N − 1.

For |C| < 1 and large N, the part containing −k stays bounded, and the remainder is

⟨r²⟩ ≈ N [⟨l²⟩ + 2λ² C/(1 − C)].

The mean duration is t = Nλ/v. At a fixed time the number of flights fluctuates by an amount of order √N. The extra flights add a displacement of order N^(1/4), negligible beside the total of order N^(1/2). Dividing ⟨r²⟩ by 6t gives

D = (vλ/3) [⟨l²⟩/(2λ²) + C/(1 − C)].

For an exponential distribution ⟨l²⟩ = 2λ². The bracket becomes 1 + C/(1 − C) = 1/(1 − C), in agreement with part (a).

For equal flights ⟨l²⟩ = λ², and the bracket is

1/2 + C/(1 − C) = (1 + C)/[2(1 − C)].

Isotropic scattering with equal flights gives 1/2, so the factor due to anisotropy is now (1 + C)/(1 − C). The factor 1/(1 − C) therefore depends on the spread of flight lengths as well as on the deflections: it requires ⟨l²⟩ = 2λ², which the exponential law satisfies.

**(c) Spheres and a thermal gas**

A molecule that advances by s meets a sphere if a sphere centre lies in the newly swept volume πR²s. For independently placed centres the probability of finding none there is exp(−nπR²s). The flights are thus exponential, with

λ = 1/(nπR²).

Let η = n(4πR³/3) be the reduced density. Then nπR² = 3η/(4R) and

λ = 4R/(3η).

Let θ be the angle between the outward surface normal **n** at the point of impact and the reversed incoming direction −u. A uniform beam strikes with impact parameter b such that x = b²/R² is uniform between 0 and 1, and cos²θ = 1 − x.

*Specular reflection.* The outgoing direction is w = u − 2(u·**n**)**n**, so

u·w = 1 − 2cos²θ = 2x − 1.

This is uniform between −1 and 1. With uniform azimuth, the outgoing direction is uniform over the sphere. Specular spheres are therefore isotropic scatterers: C = 0 and D = D₀.

*Diffuse reflection.* The mean of u·**n** at impact is

−⟨cos θ⟩ = −∫₀¹ √(1 − x) dx = −2/3.

The cosine law gives a probability cos α/π per unit solid angle at angle α from the normal. The mean outgoing direction lies along **n** and has length

∫ cos α (cos α/π) 2π sin α dα = 2∫₀¹ c² dc = 2/3.

The emission depends on the incoming direction only through **n**, so the two means multiply:

C = (2/3)(−2/3) = −4/9, D/D₀ = 1/(1 + 4/9) = 9/13 ≈ 0.692.

In specular reflection u·w = sin²θ − cos²θ: the tangential motion, which is kept, contributes forwards and the reversed normal motion backwards, and the two cancel on average. Diffuse reflection erases the tangential motion. What remains is a mean motion along **n**, which points backwards. Rays traced onto a sphere give C = −0.4445 ± 0.0009 (one standard error, as for all ± values here).

*Speed.* Molecules in the void have the Maxwell distribution, with mean speed v̄. Whatever its speed, a molecule covers a mean distance λ in the rest of its present flight, and the mean displacement in the k-th later flight is λCᵏu₀. The redrawn speeds change when these displacements occur but not their size. In D = (1/3)∫K ds the integral is the average of v(0) times the total displacement along u₀, so

D = (1/3)⟨v(0)⟩ λ Σₖ Cᵏ = v̄λ/[3(1 − C)].

*Surface stay.* Molecules leaving a wall have a speed distribution proportional to v f(v), where f is the Maxwell distribution. Their mean of 1/v is ∫f dv / ∫v f dv = 1/v̄, so the mean flight time is λ/v̄. A mean stay τₛ lengthens each cycle from λ/v̄ to λ/v̄ + τₛ without changing the displacements. The long-time D of a molecule is then divided by 1 + τₛv̄/λ.

Random walks with thermal speeds, followed in time for C = −4/9, give 3D/(v̄λ) = 0.691 for exponential flights, against 0.692 from the formula. They give 0.193 for equal flights, against 0.192 from part (b), and 0.459 for exponential flights with a stay of half a flight time, against (9/13)/1.5 = 0.462.

**(d) Vapour in a silica powder**

The mean free path and mean speed are

λ = 4(10 nm)/(3 × 0.05) = 266.7 nm,

v̄ = √(8k_BT/(πm)) = 363.8 m/s,

where k_B is the Boltzmann constant and m the molecular mass. For specular, hence isotropic, reflection

D₀ = (363.8 m/s)(266.7 × 10⁻⁹ m)/3 = 0.323 cm²/s.

For diffuse reflection at the same λ and v̄

D = (9/13)(0.323 cm²/s) = 0.224 cm²/s = 2.24 × 10⁻⁵ m²/s.

This is the diffusivity of a molecule in the void. To obtain the flux per total cross-section from the gradient of the gas density in the void, D must also be multiplied by the porosity, 0.951 for randomly placed spheres that may overlap. Real spheres cannot overlap. The mean flight is four times the void volume divided by the exposed surface, which for non-overlapping spheres is 4R(1 − η)/(3η) = 253 nm. This is 5 % shorter than 266.7 nm, and D is lower by about 6 %.

*Memory of the medium.* The derivation lets the molecule forget the spheres it has hit and the void it has crossed. A simulation of eight flights among fixed, overlapping spheres keeps both. Relative to the memoryless value, D changes by −3.2 ± 0.2 % at η = 0.05 and by −0.40 ± 0.06 % at η = 0.005. The correction shrinks with density, as the dilute assumption requires.

*Size, gas collisions and recoil.* The molecular radius of 0.3 nm enlarges the collision radius to 10.3 nm and lowers D by 5.7 %. This treats the contact as purely geometric. Dispersion attraction also bends passing molecules onto so small a sphere. For the point–sphere dispersion potential with a depth of 0.05 to 0.3 eV at contact, classical capture enlarges the cross-section by 15 to 27 %, weakens C to about −0.33, and lowers D by a further 7 to 13 %. With all the gas treated as model molecules, the mean free path between gas collisions is 29 μm. Such collisions are about 1 % as frequent as collisions with spheres, so the transport is rarefied at 1 Torr. The molecule has about 10⁻⁵ of the mass of one sphere, and recoil is negligible.

*Surface behaviour.* If 10 % of the reflections are specular, C = 0.9(−4/9) = −0.4 and D/D₀ rises from 0.692 to 0.714. Adsorption can matter more. The mean flight lasts 0.733 ns. With an assumed stay τₛ = (10⁻¹³ s) exp(E/k_BT), an adsorption energy E = 0.2 eV multiplies the long-time D by 0.977, and 0.3 eV multiplies it by 0.762. The fall is steep beyond this: 0.47 at 0.35 eV and 0.20 at 0.4 eV. This slowing concerns the spread of molecules that spend part of their time adsorbed. In a steady flow with constant surface coverage, each sphere releases as many molecules as it captures, and the stay itself does not reduce the flux through the gas, although the enlarged capture cross-section does.

*The real powder.* The chosen values are meant as a rough model of a loose fumed silica being coated by atomic layer deposition. The assumption such a powder plainly breaks is independent placement, since its particles are joined in branched aggregates. As an estimate, let the spheres form straight chains of eight, each treated as one compound scatterer. Averaged over orientations, the shadows of two touching spheres overlap by (π − 8/3)R². With seven contacts, the collision area is 1 − (7/8)[1 − 8/(3π)] = 0.868 of that of separate spheres. The ray sample in the numerical output gives 0.880, with a sampling error of about 0.005; this sample lies 2.5 errors above the exact value 0.868. The traced C = −0.447 ± 0.003 is nearly unchanged. At fixed sphere density D then rises by about 15 % (13 % with the sampled area), almost entirely through the smaller area. The estimate is rough, because a chain is 160 nm long and the mean free path between chains is only 266.7/0.868 ≈ 307 nm. Larger gaps between aggregates are not included. Nor is consumption of the precursor by reaction, so D describes transport over an already saturated surface and does not by itself give a coating time. With the corrections for molecular size and memory, separate overlapping spheres give D ≈ 0.20 cm²/s, and the chain estimate raises this to about 0.23 cm²/s; the factors are not independent, so their product fixes no finer range. Exclusion of overlap and attractive capture, not included in these two figures, lower D by roughly 6 % and 10 %. To one digit, D ≈ 0.2 cm²/s is therefore a reasonable working figure for this idealized powder if the adsorption energy stays below about 0.3 eV. The remaining values are in the numerical output.

Table of computed values

```
DEFLECTION LAWS (c = deflection cosine)
forward, exp(2c): C = 0.5373, D/D0 = 2.1613
backward, exp(-1.5c): C = -0.4381, D/D0 = 0.6953
forward, (1+c)^4: C = 0.6667, D/D0 = 3.0000
two-lobed, 1+5c^4: C = 0.0000, D/D0 = 1.0000
DIFFUSELY REFLECTING SPHERES
C from formula = -0.4444
C from traced rays = -0.4445 +- 0.0009
D/D0 from formula = 0.6923
D/D0, timed thermal walk = 0.691
3D/(v lam), equal flights, walk = 0.193
3D/(v lam), equal flights, formula = 0.1923
D/D0 with stay = 0.5 flight time, walk = 0.459
D/D0 with same stay, formula = 0.4615
Survival to 10 R: traced 0.690, exponential 0.687
Survival to 20 R: traced 0.479, exponential 0.472
D/D0, frozen spheres at density 0.005 = 0.6897 +- 0.0046
SILICA POWDER EXAMPLE
Sphere radius = 10.0 nm
Reduced density = 0.050
Porosity, overlapping spheres = 0.9512
Temperature = 450 K
Pressure = 1.0 Torr
Molar mass = 72 g/mol
Molecular diameter = 0.6 nm
Sphere number density = 1.1937e+16 cm^-3
Mean free path to spheres = 266.7 nm
Mean speed = 363.8 m/s
Mean flight time = 0.733 ns
D isotropic (specular) = 0.3234 cm2/s
D diffuse reflection = 0.2239 cm2/s
D diffuse reflection = 2.239e-05 m2/s
NEGLECTED EFFECTS
Frozen-field change of D, density 0.005 = -0.40 +- 0.06 %
Frozen-field change of D, density 0.05 = -3.23 +- 0.19 %
Chain of 8: area/separate area = 0.880
Chain of 8: C = -0.447 +- 0.003
Chain of 8: D/D separate = 1.134
Molecular-size change of D = -5.7 %
Gas-gas mean free path = 29.1 um
Sphere path/gas-gas path = 0.92 %
Silica density used = 2.2 g/cm3
Molecule/sphere mass ratio = 1.30e-05
D/D0 with 10% specular hits = 0.7143
Adsorption attempt time = 1.0e-13 s
Adsorption 0.2 eV: stay = 0.0174 ns, D multiplier = 0.977
Adsorption 0.3 eV: stay = 0.2290 ns, D multiplier = 0.762
```
